**Diagonal element and convergence of the two-dimensional exciton equation**

The program solves the momentum-space exciton equation on a square grid of spacing $b$ and half-side $K$, with diagonal kernel element $c/b$. It compares the cell average $c_{\rm cell}=4\ln(1+\sqrt2)$ with the lattice constant $C=3.9002649$, which also contains the midpoint errors of all other cells. It asserts the cell average by quadrature, the third-order convergence of a Gaussian integral with $C$, and the predicted 2p errors at the two finer spacings. For 1s it asserts the cubic spacing law, the $K^{-2}$ cutoff coefficient and the extrapolated energy. On coarse grids it asserts that averaging centred and half-shifted grids brings the result closer to the power law. For a polarisable sheet of screening length $\rho$, it asserts agreement with a radial finite-difference solution. The output shows a linear error for the cell average, a cubic one for $C$, and a separate, slowly vanishing cutoff error for 1s.

## Verification by program

```python
"""Two-dimensional exciton equation on a square momentum grid.

Result under test: with point values of 1/q off the diagonal and c/b on it,
  E(b) = E_exact + (C-c)*b/(2 pi) - S3*<r^2>*b^3/(4*(2 pi)^3) + ...
for a large momentum cutoff and a supercell side 2 pi/b much larger than the
state. The cell average c = 4 ln(1+sqrt(2)) is therefore first order in b,
while c = C is third order.

Symbols (effective atomic units: length a* = eps/mu bohr, energy mu/eps^2 hartree):
  b    grid spacing;  K  half-side of the square of retained momenta
  C    c_cell plus the sum of midpoint errors of 1/x over all other unit cells
  S3   sum of 1/|n|^3 over nonzero integer pairs n
  rho  screening length of a polarisable sheet, interaction 2 pi/(q(1+rho q))
"""
import numpy as np
from scipy import constants, fft
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse.linalg import LinearOperator, lobpcg
from scipy.special import struve, y0

TWO_PI = 2 * np.pi


def lowest_level(n_side, b, c, parity=1, rho=0.0):
    """Lowest level that is even (+1) or odd (-1) under kx -> -kx.

    Odd n_side: grid centred on k = 0, periodic supercell states.
    Even n_side: grid shifted by b/2 on both axes, antiperiodic states.
    """
    axis = b * (np.arange(n_side) - (n_side - 1) / 2)
    kx, ky = np.meshgrid(axis, axis, indexing="ij")
    k2 = kx**2 + ky**2
    padded = fft.next_fast_len(2 * n_side, real=True)
    steps = np.fft.fftfreq(padded, 1 / padded)
    q = b * np.hypot(steps[:, None], steps[None, :])
    q[0, 0] = 1.0
    kernel = 1 / (q * (1 + rho * q))
    kernel[0, 0] = c / b - rho
    kernel_hat = fft.rfft2(kernel * b**2 / TWO_PI)
    shape = (padded, padded)

    def apply_h(x):
        f = np.asarray(x).reshape(n_side, n_side)
        conv = fft.irfft2(fft.rfft2(f, s=shape) * kernel_hat, s=shape)
        h = k2 / 2 * f - conv[:n_side, :n_side]
        return (0.5 * (h + parity * h[::-1, :])).ravel()

    if parity == 1:
        guess, shift = (k2 + 4) ** -1.5, 2.0
    else:
        guess, shift = kx * (k2 + 4 / 9) ** -2.5, 2 / 9
    inverse = (1 / (k2 / 2 + shift)).ravel()
    size = n_side**2
    ham = LinearOperator((size, size), matvec=apply_h, dtype=float)
    pre = LinearOperator((size, size), dtype=float,
                         matvec=lambda x: inverse * np.asarray(x).ravel())
    start = (guess / np.linalg.norm(guess)).reshape(-1, 1)
    values, vectors = lobpcg(ham, start, M=pre, tol=1e-6,
                             maxiter=200, largest=False)
    v = vectors[:, 0] / np.linalg.norm(vectors[:, 0])
    assert np.linalg.norm(apply_h(v) - values[0] * v) < 1e-4
    return float(values[0])


# Cell average: the ring between a square and its half-size copy holds half
# of the integral of 1/x, and the integrand is smooth there.
c_cell = 4 * np.log(1 + np.sqrt(2))
nodes, weights = np.polynomial.legendre.leggauss(30)
inner, outer = (nodes + 1) / 8, (nodes + 3) / 8
w2 = np.outer(weights, weights) / 64
ring = 4 * sum(np.sum(w2 / np.hypot(x[:, None], y[None, :]))
               for x, y in ((inner, outer), (outer, inner), (outer, outer)))
c_quadrature = 2 * ring
assert abs(c_quadrature - c_cell) < 1e-10

# Lattice constants from direct sums over a large square plus integral tails.
m = 1000
edge = m + 0.5
n = np.arange(-m, m + 1)
dist = np.hypot(n[:, None], n[None, :])
dist[m, m] = np.inf
C = c_cell * 2 * edge - np.sum(1 / dist) + np.sqrt(2) / (6 * edge)
S3 = np.sum(dist**-3.0) + 4 * np.sqrt(2) / edge


def gaussian_error(b):
    """Exact integral of exp(-q^2)/q minus the corrected grid sum."""
    j = np.arange(-int(7 / b), int(7 / b) + 1)
    q = b * np.hypot(j[:, None], j[None, :])
    q[len(j) // 2, len(j) // 2] = np.inf
    return np.pi**1.5 - b**2 * np.sum(np.exp(-q**2) / q) - C * b


gauss_ratio = gaussian_error(0.2) / gaussian_error(0.1)
assert abs(gaussian_error(0.1)) < 1e-3 and abs(gauss_ratio - 8) < 0.2


def mean_r2(density):
    top = quad(lambda r: r**3 * density(r), 0, 60)[0]
    return top / quad(lambda r: r * density(r), 0, 60)[0]


r2_1s = mean_r2(lambda r: np.exp(-4 * r))
r2_2p = mean_r2(lambda r: r**2 * np.exp(-4 * r / 3))
assert abs(r2_1s - 3 / 8) < 1e-7 and abs(r2_2p - 45 / 4) < 1e-6


def cubic(b, r2):
    return -S3 * r2 * b**3 / (4 * TWO_PI**3)


# Worked example: round model parameters.
mu, eps, rho_angstrom = 0.1, 5.0, 10.0
hartree = constants.value("Hartree energy in eV") * mu / eps**2
length = constants.value("Bohr radius") * 1e10 * eps / mu
slope = (C - c_cell) / TWO_PI

print(f"reduced mass {mu} electron masses, dielectric constant {eps}")
print(f"effective length a* = {length:.4f} angstrom")
print(f"effective hartree = {hartree:.6f} eV")
print(f"exact 1s level = {-2 * hartree:.6f} eV")
print(f"exact 2p level = {-2 / 9 * hartree:.6f} eV")
print(f"cell constant: formula {c_cell:.7f}, quadrature {c_quadrature:.7f}")
print(f"lattice constant C = {C:.7f}, C - c_cell = {C - c_cell:.7f}")
print(f"S3 = {S3:.6f}, midpoint estimate S3/24 = {S3 / 24:.6f}")
print(f"Gaussian test: error ratio on halving b = {gauss_ratio:.4f}")
print(f"<r^2> in a*^2: 1s {r2_1s:.4f}, 2p {r2_2p:.4f}")
print(f"shift per unit b a*: {slope:.6f} effective hartree")

print("2p level; b in 1/angstrom, energies in eV")
for n_side, b in ((41, 0.5), (81, 0.25), (161, 0.125)):
    cell = lowest_level(n_side, b, c_cell, parity=-1)
    fixed = lowest_level(n_side, b, C, parity=-1)
    law_cell = -2 / 9 + slope * b + cubic(b, r2_2p)
    law_fixed = -2 / 9 + cubic(b, r2_2p)
    print(f" N={n_side} b a*={b} b={b / length:.6f}:"
          f" cell {cell * hartree:.6f}, C {fixed * hartree:.6f}")
    print(f"   errors: cell {(cell + 2 / 9) * hartree:.3e},"
          f" C {(fixed + 2 / 9) * hartree:.3e};"
          f" laws {(law_cell + 2 / 9) * hartree:.3e},"
          f" {(law_fixed + 2 / 9) * hartree:.3e}")
    if b < 0.4:
        assert abs(cell - law_cell) < 1e-4
        assert abs(fixed - law_fixed) < 1e-4
    else:
        # The supercell is too small for 2p: nearest-image overlap is large,
        # and changes sign on the half-shifted grid.
        shifted = lowest_level(n_side - 1, b, C, parity=-1)
        mean = (fixed + shifted) / 2
        assert abs(mean - law_fixed) < abs(fixed - law_fixed)
        print(f"   half-shifted grid, C: error"
              f" {(shifted + 2 / 9) * hartree:.3e};"
              f" mean of the two {(mean + 2 / 9) * hartree:.3e}")

# Ground state: vary the spacing at one cutoff.
K_fixed = 30.0
spacings, levels = [], []
print(f"1s level at fixed K = {K_fixed / length:.5f} 1/angstrom, in eV")
for n_side in (81, 121, 241):
    b = 2 * K_fixed / n_side
    cell = lowest_level(n_side, b, c_cell)
    fixed = lowest_level(n_side, b, C)
    spacings.append(b)
    levels.append(fixed)
    print(f" N={n_side} b={b / length:.6f} 1/angstrom:"
          f" cell {cell * hartree:.6f}, C {fixed * hartree:.6f}")
for i in (0, 1):
    found = levels[i] - levels[i + 1]
    law = cubic(spacings[i], r2_1s) - cubic(spacings[i + 1], r2_1s)
    print(f" change on refinement {i + 1}: grid {found * hartree:.3e} eV,"
          f" cubic law {law * hartree:.3e} eV")
    # higher powers of b and the sharp momentum edge are left out of the law
    assert abs(found / law - 1) < 0.05

# Coarse grid: image overlap of 1s, separated by the half-shifted grid.
# Two odd grids are averaged so that all levels refer to the same cutoff.
centred = (lowest_level(79, 1.0, C) + lowest_level(81, 1.0, C)) / 2
shifted = lowest_level(80, 1.0, C)
fine = lowest_level(160, 0.5, C)
law = cubic(1.0, r2_1s) - cubic(0.5, r2_1s)
ratio_centred = (centred - fine) / law
ratio_mean = ((centred + shifted) / 2 - fine) / law
print(f"1s, b a* from 1 to 0.5 at K = {40 / length:.5f} 1/angstrom:")
print(f" change/cubic law: centred {ratio_centred:.4f},"
      f" mean of centred and shifted {ratio_mean:.4f}")
print(f" overlap shift at b a* = 1:"
      f" {(centred - shifted) / 2 * hartree:.3e} eV")
assert abs(ratio_mean - 1) < 0.05
assert abs(ratio_mean - 1) < abs(ratio_centred - 1)

# Ground state: vary the cutoff at one spacing, then extrapolate.
b = 0.5
cutoffs, levels = [], []
print(f"1s level with C at fixed b = {b / length:.6f} 1/angstrom, in eV")
for n_side in (61, 121, 241):
    K = n_side * b / 2
    level = lowest_level(n_side, b, C)
    cutoffs.append(K)
    levels.append(level)
    print(f" N={n_side} K={K / length:.5f} 1/angstrom: {level * hartree:.6f}")
Ks, Es = np.array(cutoffs), np.array(levels)
fit = np.linalg.solve(np.column_stack((np.ones(3), Ks**-2, Ks**-3)), Es)
expected = -2 + cubic(b, r2_1s)
scaled = (Es - expected) * Ks**2
tail_found = (Ks[2] * scaled[2] - Ks[1] * scaled[1]) / (Ks[2] - Ks[1])
tail_law = 16 / np.pi * (1 + np.pi / 2)
print(f" extrapolated, C: {fit[0] * hartree:.6f} eV")
print(f" expected at this b, C: {expected * hartree:.6f} eV")
print(f" extrapolated, cell: {(fit[0] + slope * b) * hartree:.6f} eV")
print(f" K^-2 coefficient (effective units): grid {tail_found:.3f},"
      f" law {tail_law:.3f}")
# K^-4 terms are left out of the extrapolation
assert abs(fit[0] - expected) < 1e-3
assert abs(tail_found / tail_law - 1) < 0.05

# Polarisable sheet: momentum grid against a radial real-space solution.
rho = rho_angstrom / length
sheet_grid = lowest_level(201, 0.25, C, rho=rho)
h, count = 0.004, 4000
r = (np.arange(count) + 0.5) * h
faces = np.arange(count + 1) * h
potential = -np.pi / (2 * rho) * (struve(0, r / rho) - y0(r / rho))
diagonal = (faces[:-1] + faces[1:]) / (2 * r * h**2) + potential
off = -faces[1:-1] / (2 * h**2 * np.sqrt(r[:-1] * r[1:]))
sheet_radial = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                select="i", select_range=(0, 0))[0]
print(f"sheet screening length = {rho_angstrom:.1f} angstrom")
print(f" 1s level: grid {sheet_grid * hartree:.6f} eV,"
      f" radial {sheet_radial * hartree:.6f} eV")
print(f" binding relative to 2D hydrogen = {sheet_radial / -2:.4f}")
assert abs(sheet_grid - sheet_radial) < 5e-4
print("tests ok")
```

Printed output:

```
reduced mass 0.1 electron masses, dielectric constant 5.0
effective length a* = 26.4589 angstrom
effective hartree = 0.108846 eV
exact 1s level = -0.217691 eV
exact 2p level = -0.024188 eV
cell constant: formula 3.5254943, quadrature 3.5254943
lattice constant C = 3.9002649, C - c_cell = 0.3747706
S3 = 9.033622, midpoint estimate S3/24 = 0.376401
Gaussian test: error ratio on halving b = 8.0155
<r^2> in a*^2: 1s 0.3750, 2p 11.2500
shift per unit b a*: 0.059647 effective hartree
2p level; b in 1/angstrom, energies in eV
 N=41 b a*=0.5 b=0.018897: cell -0.021284, C -0.024530
   errors: cell 2.904e-03, C -3.425e-04; laws 1.853e-03, -1.394e-03
   half-shifted grid, C: error -2.306e-03; mean of the two -1.324e-03
 N=81 b a*=0.25 b=0.009449: cell -0.022740, C -0.024363
   errors: cell 1.448e-03, C -1.750e-04; laws 1.449e-03, -1.742e-04
 N=161 b a*=0.125 b=0.004724: cell -0.023396, C -0.024208
   errors: cell 7.915e-04, C -2.008e-05; laws 7.898e-04, -2.177e-05
1s level at fixed K = 1.13384 1/angstrom, in eV
 N=81 b=0.027996 1/angstrom: cell -0.211550, C -0.216359
 N=121 b=0.018741 1/angstrom: cell -0.213032, C -0.216251
 N=241 b=0.009409 1/angstrom: cell -0.214594, C -0.216211
 change on refinement 1: grid -1.082e-04 eV, cubic law -1.057e-04 eV
 change on refinement 2: grid -4.018e-05 eV, cubic law -3.958e-05 eV
1s, b a* from 1 to 0.5 at K = 1.51178 1/angstrom:
 change/cubic law: centred 1.0822, mean of centred and shifted 1.0222
 overlap shift at b a* = 1: -1.951e-05 eV
1s level with C at fixed b = 0.018897 1/angstrom, in eV
 N=61 K=0.57637 1/angstrom: -0.212422
 N=121 K=1.14328 1/angstrom: -0.216276
 N=241 K=2.27712 1/angstrom: -0.217356
 extrapolated, C: -0.217740 eV
 expected at this b, C: -0.217738 eV
 extrapolated, cell: -0.214494 eV
 K^-2 coefficient (effective units): grid 13.138, law 13.093
sheet screening length = 10.0 angstrom
 1s level: grid -0.094252 eV, radial -0.094247 eV
 binding relative to 2D hydrogen = 0.4329
tests ok
```
